**Mean of hard-wall and zero-slope densities in a truncated contact**

For a flat box of length \(L\), the mean of the densities found with \(\psi=0\) and with \(\psi'=0\) at the ends is uniform, and at finite temperature it approaches the bulk density exponentially as \(L\) grows. In the program, `mu` is the Fermi level above the band edge, `kt` the thermal energy, `sheet(E)` the electrons per area in one longitudinal level, and `kernel(s)` the Fourier transform that describes the wall depletion at \(s=2x\). The program asserts that finite-difference diagonalization, explicit mode sums and image sums agree, and that each hard wall of the flat box removes `sheet(0)/4` electrons per area, summed over the valleys. It also asserts that for an uneven potential the mean equals the density of a mirrored ring, with two different occupation functions. Further assertions cover a real wall at one end, a zero-slope mirror misplaced by half a cell, a barrier between truncated contacts, and three self-consistent loops. For silicon doped at \(10^{20}\) cm⁻³ at 300 K, the output shows an empty layer of 1.44 nm per hard wall when the band is held flat, and a false band bending of 0.130 eV in the self-consistent hard-wall loop, while the loop that averages in every iteration keeps the band flat. The last lines size effects left out of the model, among them non-parabolicity, scattering and the randomness of dopants.

## Numerical verification

```python
# RESULT UNDER TEST: in a flat box of length L, the mean of the electron
# densities found with hard walls (psi = 0) and with zero slope (psi' = 0)
# is uniform, and equals the bulk density up to an exponentially small term.
# For any other potential the mean is the density of a mirrored ring of 2L.
# Symbols (atomic units inside, nm / eV / cm^-3 in the output):
#   mu: Fermi level above the band edge; kt: thermal energy
#   valley = (count g, mass along x, transverse density-of-states mass)
#   sheet(E): electrons per area held by one longitudinal level at energy E
#   kernel(s): Fourier transform of sheet(k^2/2m); kernel(0) = bulk density
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.linalg import eigh_tridiagonal
from scipy.special import expit

NM = 1e-9 / sc.value('Bohr radius')            # one nm in bohr
EV = 1 / sc.value('Hartree energy in eV')      # one eV in hartree
KB = sc.k / sc.e * EV                          # hartree per kelvin
CM3 = (1e7 * NM) ** -3                         # one cm^-3 in bohr^-3
CM2 = (1e7 * NM) ** -2                         # one cm^-2 in bohr^-2

# rough typical values for an n+ silicon contact, transport along [100]
M_LONG, M_TRANS, EPS = 0.92, 0.19, 11.7
DOPING_CM3, TEMP, LENGTH_NM = 1e20, 300.0, 20.0
VALLEYS = [(2, M_LONG, M_TRANS),
           (4, M_TRANS, np.sqrt(M_LONG * M_TRANS))]
ND, KT, LENGTH = DOPING_CM3 * CM3, KB * TEMP, LENGTH_NM * NM


def fermi_integral(eta, a=0.0):
    """Integral of sqrt(e) f(e), e in kT; a = non-parabolicity times kT."""
    top = np.sqrt(max(eta, 0) + 40)
    return quad(lambda u: 2 * u * u * np.sqrt(1 + a * u * u)
                * (1 + 2 * a * u * u) * expit(eta - u * u), 0, top,
                epsabs=0, epsrel=1e-11, limit=200)[0]


def bulk_density(mu, kt=KT, valleys=VALLEYS):
    weight = sum(g * np.sqrt(mx) * mp for g, mx, mp in valleys)
    return (np.sqrt(2) / np.pi**2 * weight * kt**1.5
            * fermi_integral(mu / kt))


def sheet(energy, g, mp, mu, kt=KT):
    return g * mp * kt / np.pi * np.logaddexp(0, (mu - energy) / kt)


def fermi_level(kt):
    return brentq(lambda m: bulk_density(m, kt) / ND - 1,
                  -0.5 * EV, 1.0 * EV, xtol=1e-15)


MU = fermi_level(KT)
N0 = bulk_density(MU)


def mode_sum(x, length, slope, mu=MU, valleys=VALLEYS):
    """Continuum box density from explicit sine or cosine modes."""
    total = 0.0
    for g, mx, mp in valleys:
        kmax = np.sqrt(2 * mx * (max(mu, 0) + 45 * KT))
        k = np.arange(1, int(kmax * length / np.pi) + 3) * np.pi / length
        shape = np.cos(k * x)**2 if slope else np.sin(k * x)**2
        total += 2 / length * np.sum(sheet(k*k/2/mx, g, mp, mu) * shape)
        if slope:
            total += sheet(0.0, g, mp, mu) / length
    return total


def kernel(s):
    """Kernel at s != 0 as a sum over the poles of the Fermi function."""
    s, total = abs(s), 0.0
    odd = 2 * np.arange(20000) + 1
    for g, mx, mp in VALLEYS:
        kp = np.sqrt(2 * mx * (MU + 1j * np.pi * KT * odd))
        total -= (2 * g * mp * KT / (np.pi * s)
                  * np.sum(np.exp(1j * kp * s).real))
    return total


def broadened(energy, g, mp, mu):
    """A second, non-thermal occupation: Lorentzian-smeared step."""
    return g * mp * KT * (0.5 - np.arctan((energy - mu) / (2*KT)) / np.pi)


def box_density(pot, h, ends, occupation=sheet):
    """Diagonalize on nodes; ends are 'hard' or 'slope'.
    Returns the density and its response to a local rise of mu."""
    n = len(pot)
    w = np.ones(n)
    w[0] = 0.5 if ends[0] == 'slope' else 1.0
    w[-1] = 0.5 if ends[1] == 'slope' else 1.0
    keep = slice(int(ends[0] == 'hard'), n - int(ends[1] == 'hard'))
    wk = w[keep]
    dens, resp = np.zeros(n), np.zeros(n)
    for g, mx, mp in VALLEYS:
        t = 1 / (2 * mx * h * h)
        e, c = eigh_tridiagonal(2 * t + pot[keep],
                                -t / np.sqrt(wk[:-1] * wk[1:]))
        prob = c**2 / wk[:, None] / h
        dens[keep] += prob @ occupation(e, g, mp, MU)
        resp[keep] += prob @ (g * mp / np.pi * expit((MU - e) / KT))
    return dens, resp


HARD, SLOPE = ('hard', 'hard'), ('slope', 'slope')

# --- flat box: diagonalization, mode sums, images --------------------------
nodes = 400
h = LENGTH / nodes
flat = np.zeros(nodes + 1)
d_hard, d_slope = (box_density(flat, h, b)[0] for b in (HARD, SLOPE))
mean = (d_hard + d_slope) / 2
spread = np.ptp(mean) / N0
assert spread < 1e-9
assert abs(mean.mean() / N0 - 1) < 2e-3        # grid error of order h^2
grid_x = np.arange(nodes + 1) * h
modes = np.array([mode_sum(x, LENGTH, False) for x in grid_x])
assert np.max(abs(modes - d_hard)) / N0 < 5e-3  # grid error of order h^2

for x in np.array([0.5, 1.0, 2.0, 5.0]) * NM:
    ring_part = N0 + 2 * sum(kernel(2*j*LENGTH) for j in range(1, 4))
    image_part = sum(kernel(2*x + 2*j*LENGTH) for j in range(-3, 4))
    for slope, sign in ((False, -1), (True, 1)):
        direct = mode_sum(x, LENGTH, slope)
        assert abs(direct - ring_part - sign * image_part) < 1e-7 * N0


def finite_size(length):
    x = 0.37 * length
    both = mode_sum(x, length, False) + mode_sum(x, length, True)
    return both / 2 / N0 - 1


short = 4 * NM
series = 2 * sum(kernel(2 * j * short) for j in range(1, 12)) / N0
assert abs(finite_size(short) - series) < 1e-8
assert abs(series) > 1e-5                      # the term is really there

one_valley = [VALLEYS[1]]
mu_low = -15 * KT
for x in np.array([0.5, 1.5, 3.0]) * NM:
    ratio = (mode_sum(x, LENGTH, False, mu_low, one_valley)
             / bulk_density(mu_low, KT, one_valley))
    assert abs(ratio - 1 + np.exp(-2 * M_TRANS * KT * x * x)) < 1e-5

# --- electrons missing beside each hard wall -------------------------------
f_zero = sum(sheet(0.0, g, mp, MU) for g, mx, mp in VALLEYS)
missing = f_zero / 4
counted = np.trapezoid(mean - d_hard, dx=h) if hasattr(np, 'trapezoid') \
    else np.trapz(mean - d_hard, dx=h)
assert abs(counted / (2 * missing) - 1) < 1e-7

# --- mirror theorem for an uneven potential, two occupations ---------------
m = 120
hm = 0.1 * NM
u = np.arange(m + 1) / m
uneven = EV * (0.15 * np.sin(5 * u) + 0.2 * u**2 - 0.1 * np.cos(11 * u))
ring_pot = np.concatenate([uneven, uneven[-2:0:-1]])
for occ in (sheet, broadened):
    ring = np.zeros(2 * m)
    for g, mx, mp in VALLEYS:
        t = 1 / (2 * mx * hm * hm)
        ham = np.diag(2 * t + ring_pot)
        i = np.arange(2 * m)
        ham[i, (i + 1) % (2 * m)] = -t
        ham[(i + 1) % (2 * m), i] = -t
        e, c = np.linalg.eigh(ham)
        ring += c**2 @ occ(e, g, mp, MU) / hm
    pair = sum(box_density(uneven, hm, b, occ)[0] for b in (HARD, SLOPE))
    assert np.max(abs(pair / 2 - ring[:m + 1])) < 1e-8 * N0
# a real wall on the left, truncation only on the right
doubled = np.concatenate([uneven, uneven[-2::-1]])
pair = (box_density(uneven, hm, HARD)[0]
        + box_density(uneven, hm, ('hard', 'slope'))[0]) / 2
whole = box_density(doubled, hm, HARD)[0][:m + 1]
assert np.max(abs(pair - whole)) < 1e-8 * N0


# --- zero-slope mirror misplaced by half a cell ----------------------------
def misplaced_ripple(n):
    step = LENGTH / n
    wrong = np.zeros(n - 1)
    for g, mx, mp in VALLEYS:
        t = 1 / (2 * mx * step**2)
        diag = np.full(n - 1, 2 * t)
        diag[[0, -1]] = t
        e, c = eigh_tridiagonal(diag, np.full(n - 2, -t))
        wrong += c**2 @ sheet(e, g, mp, MU) / step
    right = box_density(np.zeros(n + 1), step, HARD)[0][1:-1]
    return np.ptp((wrong + right) / 2) / N0


ripple_coarse, ripple_fine = misplaced_ripple(200), misplaced_ripple(400)
assert 1.7 < ripple_coarse / ripple_fine < 2.3
assert ripple_fine > 1e3 * spread

# --- barrier between truncated contacts against long contacts --------------
BARRIER_EV, SIGMA_NM = 0.3, 1.5


def barrier(n):
    x = np.arange(-n, n + 1) * 0.1
    return BARRIER_EV * EV * np.exp(-0.5 * (x / SIGMA_NM)**2)


n_long = 340
long_ref = box_density(barrier(n_long), hm, HARD)[0]
contact_rows = []
for n in (60, 100, 140):
    ref = long_ref[n_long - n:n_long + n + 1]
    a = box_density(barrier(n), hm, HARD)[0]
    b = box_density(barrier(n), hm, SLOPE)[0]
    err_mean = np.max(abs((a + b) / 2 - ref)) / N0
    err_hard = abs(a[10] - ref[10]) / N0       # 1 nm inside the edge
    contact_rows.append((n * 0.1, err_mean, err_hard))
assert contact_rows[2][1] < contact_rows[0][1] / 5
assert contact_rows[1][1] < 0.02 and contact_rows[1][2] > 0.1


# --- self-consistent loops: uniform doping, zero field at both ends --------
def self_consistent(kinds, n=200):
    step = LENGTH / n
    lap = (np.diag(np.full(n + 1, -2.0)) + np.diag(np.ones(n), 1)
           + np.diag(np.ones(n), -1))
    lap[0, 1] = lap[-1, -2] = 2.0
    lap /= step**2
    pot, q = np.zeros(n + 1), 4 * np.pi / EPS
    for count in range(1, 201):
        parts = [box_density(pot, step, k) for k in kinds]
        dens = sum(p[0] for p in parts) / len(parts)
        resp = sum(p[1] for p in parts) / len(parts)
        change = np.linalg.solve(lap - np.diag(q * resp),
                                 q * (ND - dens) - lap @ pot)
        pot = pot + change
        if np.max(abs(change)) < 1e-9:
            return pot / EV, dens / ND, count
    raise AssertionError('self-consistent loop did not converge')


v_hard, r_hard, it_hard = self_consistent([HARD])
v_slope, r_slope, it_slope = self_consistent([SLOPE])
v_mean, r_mean, it_mean = self_consistent([HARD, SLOPE])
bend_hard = v_hard[0] - v_hard[100]
bend_slope = v_slope[0] - v_slope[100]
late_error = np.max(abs((r_hard + r_slope) / 2 - 1))
assert np.ptp(v_mean) < 1e-6 and np.max(abs(r_mean - 1)) < 1e-6
assert bend_hard < -0.01 and bend_slope > 0.01
assert late_error > 0.02
reach = 0.1 * np.max(np.nonzero(abs(r_hard[:101] - 1) > 0.01)[0])

# --- size of what the model leaves out -------------------------------------
ALPHA, MOBILITY, CURRENT, THICK_NM = 0.5, 100.0, 1.0, 10.0
nonpar = (fermi_integral(MU / KT, ALPHA / EV * KT)
          / fermi_integral(MU / KT) - 1)
k_f = (3 * np.pi**2 * ND / 6)**(1 / 3)
exchange = -k_f / (np.pi * EPS) / EV
m_cond = 3 / (1 / M_LONG + 2 / M_TRANS)
tau = MOBILITY * 1e-4 * m_cond * sc.m_e / sc.e
speed = np.sqrt(2 * MU / EV * sc.e / (m_cond * sc.m_e))
drift = (CURRENT * 1e-3 / (1e-6 * THICK_NM * 1e-9)
         / (sc.e * DOPING_CM3 * 1e6))
dopants = DOPING_CM3 * (5e-7)**3
gap = 3 * np.pi**2 / (2 * M_TRANS * (THICK_NM * NM)**2) / EV
kt_hot = KB * 400
mu_hot = fermi_level(kt_hot)
miss_hot = sum(sheet(0.0, g, mp, mu_hot, kt_hot)
               for g, mx, mp in VALLEYS) / 4

print(f'Masses along/across valley: {M_LONG}, {M_TRANS} m_e; eps {EPS}')
print(f'Doping {DOPING_CM3:.1e} cm^-3, T {TEMP:.0f} K, L {LENGTH_NM} nm')
print(f'Thermal energy: {KT/EV:.5f} eV')
print(f'Fermi level above band edge: {MU/EV:.4f} eV')
print('x (nm): hard, zero-slope, mean density / bulk density')
for x in (0.0, 0.5, 1.0, 2.0, 3.0, 5.0):
    a = mode_sum(x * NM, LENGTH, False) / N0
    b = mode_sum(x * NM, LENGTH, True) / N0
    print(f'  {x:.1f}: {a:.4f}, {b:.4f}, {(a + b)/2:.6f}')
print(f'Spread of mean on grid / bulk: {spread:.1e}')
print(f'Grid mean / bulk - 1 (h = 0.05 nm): {mean.mean()/N0 - 1:.2e}')
for g, mx, mp in VALLEYS:
    k0 = np.sqrt(2 * mx * (MU + 1j * np.pi * KT))
    print(f'Damping length in x, {g} valleys, mass {mx}: '
          f'{1/(2*k0.imag)/NM:.3f} nm')
for size in (4.0, 10.0, 20.0):
    print(f'Mean / bulk - 1 for L = {size:.0f} nm: '
          f'{finite_size(size * NM):.2e}')
print(f'Missing electrons per hard wall: {missing/CM2:.3e} cm^-2')
print(f'Equivalent empty thickness: {missing/N0/NM:.3f} nm')
print(f'Half-cell mirror error, ripple / bulk: h 0.10 nm '
      f'{ripple_coarse:.4f}, h 0.05 nm {ripple_fine:.4f}')
print(f'Barrier {BARRIER_EV} eV, Gaussian sigma {SIGMA_NM} nm')
print('Centre-to-edge (nm): max error of mean, hard error 1 nm inside')
for size, err_mean, err_hard in contact_rows:
    print(f'  {size:.0f}: {err_mean:.2e}, {err_hard:.3f} (of bulk)')
print(f'Self-consistent edge minus middle, hard: {bend_hard:.4f} eV')
print(f'Self-consistent edge minus middle, slope: {bend_slope:.4f} eV')
print(f'Self-consistent band spread, mean: {np.ptp(v_mean):.1e} eV')
print(f'Uniform band shift from grid error, mean: {v_mean[100]:.2e} eV')
print(f'Hard loop: density off by over 1% out to {reach:.1f} nm')
print(f'Hard loop: peak density / doping: {r_hard.max():.3f}')
print(f'Averaging after separate loops, max error: {late_error:.3f}')
print(f'Iterations hard, slope, mean: {it_hard}, {it_slope}, {it_mean}')
print(f'Non-parabolicity {ALPHA} /eV: density change {100*nonpar:.1f} %')
print(f'Exchange potential (isotropic, zero temperature): {exchange:.4f} eV')
print(f'Mobility {MOBILITY:.0f} cm2/Vs: hbar/tau '
      f'{sc.hbar/tau/sc.e:.4f} eV, free path at Fermi speed {speed*tau*1e9:.2f} nm')
print(f'Mean dopant spacing: {DOPING_CM3**(-1/3)*1e7:.2f} nm')
print(f'Dopants in a 5 nm cube: {dopants:.1f}, '
      f'random spread {100/np.sqrt(dopants):.0f} %')
print(f'Drift at {CURRENT} mA/um, {THICK_NM:.0f} nm thick: '
      f'{drift*100:.2e} cm/s, {100*drift/speed:.1f} % of Fermi speed')
print(f'Transverse level gap, {THICK_NM:.0f} nm film, mass {M_TRANS}: '
      f'{gap:.4f} eV')
print(f'At 400 K: Fermi level {mu_hot/EV:.4f} eV, '
      f'empty thickness {miss_hot/ND/NM:.3f} nm')
print('OK')
```

Output:

```
Masses along/across valley: 0.92, 0.19 m_e; eps 11.7
Doping 1.0e+20 cm^-3, T 300 K, L 20.0 nm
Thermal energy: 0.02585 eV
Fermi level above band edge: 0.0652 eV
x (nm): hard, zero-slope, mean density / bulk density
  0.0: 0.0000, 2.0000, 1.000000
  0.5: 0.1090, 1.8910, 1.000000
  1.0: 0.3501, 1.6499, 1.000000
  2.0: 0.7393, 1.2607, 1.000000
  3.0: 0.9391, 1.0609, 1.000000
  5.0: 1.0153, 0.9847, 1.000000
Spread of mean on grid / bulk: 5.4e-13
Grid mean / bulk - 1 (h = 0.05 nm): 7.33e-05
Damping length in x, 2 valleys, mass 0.92: 0.729 nm
Damping length in x, 4 valleys, mass 0.19: 1.604 nm
Mean / bulk - 1 for L = 4 nm: -3.54e-02
Mean / bulk - 1 for L = 10 nm: -6.45e-04
Mean / bulk - 1 for L = 20 nm: -4.54e-07
Missing electrons per hard wall: 1.440e+13 cm^-2
Equivalent empty thickness: 1.440 nm
Half-cell mirror error, ripple / bulk: h 0.10 nm 0.0132, h 0.05 nm 0.0066
Barrier 0.3 eV, Gaussian sigma 1.5 nm
Centre-to-edge (nm): max error of mean, hard error 1 nm inside
  6: 9.95e-03, 0.650 (of bulk)
  10: 4.24e-04, 0.649 (of bulk)
  14: 4.46e-05, 0.650 (of bulk)
Self-consistent edge minus middle, hard: -0.1302 eV
Self-consistent edge minus middle, slope: 0.0337 eV
Self-consistent band spread, mean: 1.4e-15 eV
Uniform band shift from grid error, mean: 1.66e-05 eV
Hard loop: density off by over 1% out to 4.4 nm
Hard loop: peak density / doping: 1.273
Averaging after separate loops, max error: 0.440
Iterations hard, slope, mean: 11, 13, 2
Non-parabolicity 0.5 /eV: density change 7.9 %
Exchange potential (isotropic, zero temperature): -0.0310 eV
Mobility 100 cm2/Vs: hbar/tau 0.0448 eV, free path at Fermi speed 4.38 nm
Mean dopant spacing: 2.15 nm
Dopants in a 5 nm cube: 12.5, random spread 28 %
Drift at 1.0 mA/um, 10 nm thick: 6.24e+05 cm/s, 2.1 % of Fermi speed
Transverse level gap, 10 nm film, mass 0.19: 0.0594 eV
At 400 K: Fermi level 0.0577 eV, empty thickness 1.363 nm
OK
```
